# The Luttinger parameter kappa from the Dresselhaus-Kip-Kittel sums: a program that tests the result

```python
"""Result under test, for the valence top of diamond and zinc-blende crystals:
    kappa = gamma3 + (2/3) gamma2 - gamma1/3 - 2/3 - (2/3) H2,
where H2 is the second-order k.p sum over remote Gamma25 states; neglecting
them (H2 = 0) gives the short relation. Both forms neglect spin-orbit coupling
in the remote states.
F, G, H1, H2: Dresselhaus-Kip-Kittel sums in units hbar^2/2m over remote states
of type Gamma2', Gamma12', Gamma15, Gamma25 (diamond labels).
gamma1..3, kappa, q: Luttinger parameters; the electron Zeeman term in the
J = 3/2 level is -2 mu_B B (kappa Jz + q Jz^3).
Internal units are Hartree atomic units, in which mu_B = 1/2.
"""
import itertools
import numpy as np
from scipy.constants import physical_constants as pc, angstrom, k as k_B, e as q_e

HARTREE_EV = pc['Hartree energy in eV'][0]
BOHR_ANG = pc['Bohr radius'][0] / angstrom
MU_B_MEV = pc['Bohr magneton in eV/T'][0] * 1e3

# ---- orbital angular momentum 1 in the X, Y, Z basis, and spin 1/2 ----
eps = np.zeros((3, 3, 3))
for perm in itertools.permutations(range(3)):
    eps[perm] = np.linalg.det(np.eye(3)[list(perm)])
I_orb = -1j * eps
S_half = 0.5 * np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
I_dot_S = sum(np.kron(I_orb[a], S_half[a]) for a in range(3))
ls_val, ls_vec = np.linalg.eigh(I_dot_S)
U = ls_vec[:, ls_val > 0]                       # the four J = 3/2 states
S6 = np.array([np.kron(np.eye(3), s) for s in S_half])
I6 = np.array([np.kron(i, np.eye(2)) for i in I_orb])
J = np.array([U.conj().T @ (I6[a] + S6[a]) @ U for a in range(3)])
for a in range(3):                              # projection rules for I and S
    assert np.allclose(U.conj().T @ I6[a] @ U, 2 * J[a] / 3)
    assert np.allclose(U.conj().T @ S6[a] @ U, J[a] / 3)


def second_order(P_vr, E_rel):
    """D[a,b,i,j] = 2 sum_n <i|p_a|n><n|p_b|j> / (E0 - En)."""
    return -2 * np.einsum('ain,n,bjn->abij', P_vr, 1 / E_rel, P_vr.conj(), optimize=True)


def dkk_sums(D):
    L, M = D[0, 0, 0, 0].real, D[1, 1, 0, 0].real
    N_plus, N_minus = D[0, 1, 0, 1].real, D[1, 0, 0, 1].real
    return np.array([(L + 2 * N_plus) / 3, (L - N_plus) / 3,
                     (M + N_minus) / 2, (M - N_minus) / 2])


def luttinger(sums):
    F, G, H1, H2 = sums
    L, M = F + 2 * G, H1 + H2
    return np.array([-1 - (L + 2 * M) / 3, -(L - M) / 6,
                     -(F - G + H1 - H2) / 6, -1 / 3 - (F - G - H1 + H2) / 6])


def relation(g1, g2, g3):
    return g3 + 2 * g2 / 3 - g1 / 3 - 2 / 3


# ---- where Gamma25 (T1 of the tetrahedral group) first occurs ----
group = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product([1, -1], repeat=3):
        if np.prod(signs) == 1:
            group.append(np.diag(signs) @ np.eye(3)[list(perm)])
assert len(group) == 24


def count_T1(character):
    return round(sum(character(R) * np.linalg.det(R) * np.trace(R) for R in group) / 24)


def atomic_character(l):
    def chi(R):
        det = round(np.linalg.det(R))
        angle = np.arccos(np.clip((det * np.trace(R) - 1) / 2, -1, 1))
        return det**l * sum(np.cos(m * angle) for m in range(-l, l + 1))
    return chi


def plane_waves(cut):
    r = range(-6, 7)
    return np.array([g for g in itertools.product(r, r, r)
                     if len({x % 2 for x in g}) == 1 and sum(x * x for x in g) <= cut])


def shell_character(norm2):
    g = plane_waves(norm2)
    g = g[(g**2).sum(1) == norm2]
    return lambda R: np.sum(np.all(np.abs(g @ R.T - g) < 1e-9, axis=1))


T1_atomic = [count_T1(atomic_character(l)) for l in range(4)]
T1_shells = [count_T1(shell_character(n)) for n in (0, 3, 4, 8)]
assert T1_atomic == [0, 0, 0, 1] and T1_shells[:3] == [0, 0, 0] and T1_shells[3] > 0

# ---- isolated p shell: isotropic oscillator, frequency 1 ----
n1 = 4
low = np.diag(np.sqrt(np.arange(1, n1)), 1)
p1 = 1j * (low.T - low) / np.sqrt(2)
one = np.eye(n1)
p3 = np.array([np.kron(np.kron(p1, one), one), np.kron(np.kron(one, p1), one),
               np.kron(np.kron(one, one), p1)])
quanta = np.array([sum(t) for t in itertools.product(range(n1), repeat=3)])
shell = [n1 * n1, n1, 1]
others = np.where(quanta != 1)[0]
atom = luttinger(dkk_sums(second_order(p3[:, shell][:, :, others], quanta[others] - 1.0)))
assert np.allclose(atom, [0, 0, 0, -2 / 3], atol=1e-12)


# ---- levels in a magnetic field along z, at kz = 0 ----
def many_band_levels(P, E_rel, B, split, N):
    """All bands, noncommuting pi; valence ladder N levels, remote ladder N+1."""
    n, nl = P.shape[1], N + 1
    a = np.diag(np.sqrt(np.arange(1, nl)), 1)
    pix, piy = (a + a.T) * np.sqrt(B / 2), 1j * (a - a.T) * np.sqrt(B / 2)
    band_spin = np.kron(np.diag(np.r_[np.zeros(3), E_rel]), np.eye(2)).astype(complex)
    band_spin += B * np.kron(np.eye(n), S_half[2])
    band_spin[:6, :6] += (2 * split / 3) * (I_dot_S - 0.5 * np.eye(6))
    H = np.kron(band_spin, np.eye(nl))
    H += np.kron(np.eye(2 * n), np.diag((np.arange(nl) + 0.5) * B))
    H += np.kron(np.kron(P[0], np.eye(2)), pix) + np.kron(np.kron(P[1], np.eye(2)), piy)
    idx = np.arange(2 * n * nl)
    keep = ~((idx // (2 * nl) < 3) & (idx % nl == N))
    w = np.linalg.eigvalsh(H[np.ix_(keep, keep)])
    return np.sort(w[np.abs(w) < split / 2]) / B


def luttinger_levels(g1, g2, g3, kappa, N):
    """Same levels from the 4x4 Hamiltonian, in units of the free cyclotron energy."""
    a = np.diag(np.sqrt(np.arange(1, N + 3)), 1)
    x, y = (a + a.T) / np.sqrt(2), 1j * (a - a.T) / np.sqrt(2)
    xx, yy, xy = [(m)[:N, :N] for m in (x @ x, y @ y, (x @ y + y @ x) / 2)]
    JxJy = (J[0] @ J[1] + J[1] @ J[0]) / 2
    H = -0.5 * ((g1 + 2.5 * g2) * np.kron(np.eye(4), xx + yy)
                - 2 * g2 * (np.kron(J[0] @ J[0], xx) + np.kron(J[1] @ J[1], yy))
                - 4 * g3 * np.kron(JxJy, xy)) - kappa * np.kron(J[2], np.eye(N))
    return np.linalg.eigvalsh(H)


def field_error(P, E_rel, params, N=6):
    full = many_band_levels(P, E_rel, 1e-9, 0.02, N)
    assert len(full) == 4 * N
    return np.max(np.abs(full - luttinger_levels(*params, N)))


# model crystal with a strong Gamma25 level
P_vr = np.zeros((3, 3, 9))
e_pair = np.array([[2, -1, -1] / np.sqrt(6), [0, 1, -1] / np.sqrt(2)])
for a in range(3):
    P_vr[a, a, 0] = 0.6
    P_vr[a, a, 1:3] = 0.5 * e_pair[:, a]
    P_vr[a, :, 3:6] = 0.5 * np.abs(eps[a])
    P_vr[a, :, 6:9] = 0.4 * eps[a]
E_model = np.array([0.10] + [0.30] * 2 + [0.15] * 3 + [0.20] * 3)
P_model = np.zeros((3, 12, 12))
P_model[:, :3, 3:] = P_vr
P_model[:, 3:, :3] = P_vr.transpose(0, 2, 1)
model_sums = dkk_sums(second_order(P_vr, E_model))
model = luttinger(model_sums)
model_short = relation(*model[:3])
err_model = field_error(P_model, E_model, model)
err_short = field_error(P_model, E_model, [*model[:3], model_short])
assert err_model < 0.01 and err_short > 0.1
assert abs(model[3] - model_short + 2 * model_sums[3] / 3) < 1e-12


# ---- crystals by the local empirical pseudopotential method ----
class Crystal:
    def __init__(self, a_ang, sym, anti, cut=35):
        self.b = 2 * np.pi / (a_ang / BOHR_ANG)
        self.g = plane_waves(cut)
        d = self.g[:, None] - self.g[None]
        d2, phase = (d**2).sum(-1), d.sum(-1) * np.pi / 4
        self.V = np.zeros(d2.shape, complex)
        for n2, v in sym.items():
            self.V += (d2 == n2) * 0.5 * v * np.cos(phase)
        for n2, v in anti.items():
            self.V += (d2 == n2) * 0.5j * v * np.sin(phase)
        E, C = np.linalg.eigh(self.hamiltonian(np.zeros(3)))
        assert np.ptp(E[1:4]) < 1e-9 and E[4] - E[3] > 0.005
        self.E0 = E[1:4].mean()
        rem = np.r_[0, 4:len(E)]
        self.E_rel = E[rem] - self.E0
        states = np.hstack([self.align(C[:, 1:4]), C[:, rem]])
        P = self.momentum(states)
        assert np.max(np.abs(P[:, :3, :3])) < 1e-9
        cuts = np.where(np.diff(self.E_rel) > 1e-6)[0] + 1
        self.first, self.purity, self.p_triplet = {}, 0.0, None
        for grp in np.split(np.arange(len(rem)), cuts):
            s = dkk_sums(second_order(P[:, :3, 3 + grp], self.E_rel[grp]))
            order = np.argsort(np.abs(s))
            self.purity = max(self.purity, abs(s[order[-2]]))
            kind = int(order[-1])
            if abs(s[kind]) > 1e-8 and self.E_rel[grp[0]] > 0 and kind not in self.first:
                self.first[kind] = self.E_rel[grp[0]] * HARTREE_EV
                if kind == 2:
                    self.p_triplet = grp
        cols = 3 + self.p_triplet
        states[:, cols] = self.align(states[:, cols])
        self.P = self.momentum(states)
        self.sums = dkk_sums(second_order(self.P[:, :3, 3:], self.E_rel))
        self.params = luttinger(self.sums)

    def hamiltonian(self, k):
        return self.V + np.diag(0.5 * ((self.b * self.g + k)**2).sum(1))

    def momentum(self, states):
        return np.array([self.b * states.conj().T @ (self.g[:, [a]] * states)
                         for a in range(3)])

    def align(self, triplet):
        """Turn a p-like triplet to X, Y, Z by projecting p functions of one atom."""
        weight = np.exp(-(self.g**2).sum(1) / 8 - 0.25j * np.pi * self.g.sum(1))
        xyz = triplet @ (triplet.conj().T @ (self.g * weight[:, None]))
        xyz = xyz / np.linalg.norm(xyz[:, 0])
        assert np.allclose(xyz.conj().T @ xyz, np.eye(3), atol=1e-7)
        return xyz

    def curvature_gammas(self, h=5e-4):
        out = []
        for direction in ([1, 0, 0], [1, 1, 1]):
            u = np.array(direction) / np.linalg.norm(direction)
            c = [2 * (np.linalg.eigvalsh(self.hamiltonian(s * h * u))[1:4] - self.E0)
                 / (s * h)**2 for s in (1, 2)]
            w = (4 * c[0] - c[1]) / 3
            if w[1] - w[0] < w[2] - w[1]:
                double, single = w[:2].mean(), w[2]
            else:
                double, single = w[1:].mean(), w[0]
            out.append((-w.mean(), (double - single) / 6))
        assert abs(out[0][0] - out[1][0]) < 1e-4
        return np.array([out[0][0], out[0][1], out[1][1]])

    def with_spin_orbit(self, split_v, split_c):
        """gamma1..3, kappa, q with spin-orbit in valence and p-like conduction levels."""
        Hr = np.kron(np.diag(self.E_rel), np.eye(2)).astype(complex)
        pos = np.array([2 * t + s for t in self.p_triplet for s in (0, 1)])
        Hr[np.ix_(pos, pos)] += (2 * split_c / 3) * I_dot_S
        green = np.linalg.inv(split_v / 3 * np.eye(len(Hr)) - Hr)
        W = [U.conj().T @ np.kron(self.P[a, :3, 3:], np.eye(2)) for a in range(3)]
        D = [[2 * W[a] @ green @ W[b].conj().T for b in range(2)] for a in range(2)]
        JxJy = (J[0] @ J[1] + J[1] @ J[0]) / 2
        g1 = -1 - np.trace(D[0][0]).real / 4
        g2 = np.trace(D[0][0] @ (J[0] @ J[0] - 1.25 * np.eye(4))).real / 8
        g3 = np.trace((D[0][1] + D[1][0]) @ JxJy).real / 12
        Z = 0.25j * (D[0][1] - D[1][0]) - U.conj().T @ S6[2] @ U
        Jz = J[2]
        Jz3 = Jz @ Jz @ Jz
        A = np.array([[np.trace(x @ y).real for y in (Jz, Jz3)] for x in (Jz, Jz3)])
        kappa, q = np.linalg.solve(A, [np.trace(Z @ x).real for x in (Jz, Jz3)])
        assert np.allclose(Z, kappa * Jz + q * Jz3, atol=1e-7)
        return np.array([g1, g2, g3, kappa, q])


# a (angstrom), form factors (Ry) by |G|^2, rough spin-orbit splittings (eV),
# rough measured gammas with half a unit of their last digit, rough kappa
data = {
    'GaAs': (5.64, {3: -0.23, 8: 0.01, 11: 0.06}, {3: 0.07, 4: 0.05, 11: 0.01},
             (0.3, 0.2), (7.0, 2.1, 2.9), (0.05, 0.05, 0.05), 1.2),
    'Ge': (5.66, {3: -0.23, 8: 0.01, 11: 0.06}, {},
           (0.3, 0.2), (13.0, 4.2, 5.7), (0.5, 0.05, 0.05), 3.4),
    'Si': (5.43, {3: -0.21, 8: 0.04, 11: 0.08}, {},
           (0.04, 0.04), (4.3, 0.34, 1.4), (0.05, 0.005, 0.05), None)}

print('Gamma25 count in atomic s,p,d,f:', T1_atomic)
print('Gamma25 count in shells 000,111,200,220:', T1_shells)
print('isolated p shell: kappa = %.4f, max|gamma| = %.0e'
      % (atom[3], np.max(np.abs(atom[:3]))))
print('Model: F,G,H1,H2 = %.3f %.3f %.3f %.3f' % tuple(model_sums))
print('  gamma1,2,3 = %.3f %.3f %.3f' % tuple(model[:3]))
print('  kappa full %.3f, short relation %.3f' % (model[3], model_short))
print('  level error/(hbar wc): full %.1e, short %.2f' % (err_model, err_short))

B_tesla = 10.0
for name, (a_ang, sym, anti, so, rough, half, rough_kappa) in data.items():
    c = Crystal(a_ang, sym, anti)
    assert c.purity < 1e-7                      # each multiplet is in one class
    gam = c.curvature_gammas()
    assert np.allclose(gam, c.params[:3], atol=1e-4)
    kappa, short = c.params[3], relation(*gam)
    assert c.sums[3] < 0 and kappa > short
    assert abs(kappa - short + 2 * c.sums[3] / 3) < 1e-4
    m = 27
    while c.E_rel[m] - c.E_rel[m - 1] < 1e-4:
        m += 1
    cut_params = luttinger(dkk_sums(second_order(c.P[:, :3, 3:3 + m], c.E_rel[:m])))
    err = field_error(c.P[:, :3 + m, :3 + m], c.E_rel[:m], cut_params)
    assert err < 0.01
    assert np.allclose(c.with_spin_orbit(0, 0), [*c.params, 0], atol=1e-6)
    sp = c.with_spin_orbit(so[0] / HARTREE_EV, so[1] / HARTREE_EV)
    small = Crystal(a_ang, sym, anti, cut=24)
    k_rough = relation(*rough)
    k_round = half[2] + 2 * half[1] / 3 + half[0] / 3
    if rough_kappa is not None:
        assert abs(k_rough - rough_kappa) < k_round + 0.05
    Zee = MU_B_MEV * B_tesla * (-(3 * k_rough + 1) * I6[2] + 2 * S6[2])
    mix = U.conj().T @ Zee @ (np.eye(6) - U @ U.conj().T) @ Zee @ U / (so[0] * 1e3)
    mix_light = np.max(np.linalg.eigvalsh(mix))
    print('%s: a = %.2f angstrom, %d plane waves' % (name, a_ang, len(c.g)))
    print('  lowest G2\',G12\',G15,G25 above top (eV): '
          + ' '.join('%.2f' % c.first[i] for i in range(4)))
    print('  F,G,H1,H2 = %.3f %.3f %.3f %.4f' % tuple(c.sums))
    print('  gamma1,2,3 from curvature = %.3f %.3f %.3f' % tuple(gam))
    print('  kappa full %.4f, relation %.4f, gap %.4f' % (kappa, short, kappa - short))
    print('  field test: %d remote orbitals, error/(hbar wc) %.1e' % (m, err))
    print('  cutoff 35->24: change of kappa %.4f, of H2 %.5f'
          % (small.params[3] - kappa, small.sums[3] - c.sums[3]))
    print('  spin-orbit %.2f, %.2f eV (rough): gammas %.3f %.3f %.3f'
          % (*so, *sp[:3]))
    print('    kappa %.4f, relation %.4f, q %.4f' % (sp[3], relation(*sp[:3]), sp[4]))
    print('  rough measured gammas %g %g %g -> kappa %.2f +- %.2f'
          % (*rough, k_rough, k_round)
          + ('' if rough_kappa is None else '; rough measured %.1f' % rough_kappa))
    print('  10 T, Zeeman terms only: heavy-hole splitting %.2f meV, light-hole mixing %.3f meV'
          % (6 * k_rough * MU_B_MEV * B_tesla, mix_light))
print('thermal energy at 4 K: %.3f meV' % (k_B * 4 / q_e * 1e3))
print('PASS')
```

Printed output:

```
Gamma25 count in atomic s,p,d,f: [0, 0, 0, 1]
Gamma25 count in shells 000,111,200,220: [0, 0, 0, 1]
isolated p shell: kappa = -0.6667, max|gamma| = 7e-17
Model: F,G,H1,H2 = -7.200 -0.556 -3.333 -1.600
  gamma1,2,3 = 5.059 0.563 1.396
  kappa full 0.485, short relation -0.581
  level error/(hbar wc): full 1.8e-05, short 1.54
GaAs: a = 5.64 angstrom, 229 plane waves
  lowest G2',G12',G15,G25 above top (eV): 1.42 8.69 4.44 26.85
  F,G,H1,H2 = -12.738 -0.835 -3.192 -0.0292
  gamma1,2,3 from curvature = 5.950 1.864 2.511
  kappa full 1.1235, relation 1.1040, gap 0.0195
  field test: 28 remote orbitals, error/(hbar wc) 8.0e-05
  cutoff 35->24: change of kappa 0.0007, of H2 0.00009
  spin-orbit 0.30, 0.20 eV (rough): gammas 6.350 2.002 2.702
    kappa 1.1970, relation 1.2534, q 0.0338
  rough measured gammas 7 2.1 2.9 -> kappa 1.30 +- 0.10; rough measured 1.2
  10 T, Zeeman terms only: heavy-hole splitting 4.51 meV, light-hole mixing 0.012 meV
Ge: a = 5.66 angstrom, 229 plane waves
  lowest G2',G12',G15,G25 above top (eV): 1.22 8.13 3.49 26.08
  F,G,H1,H2 = -16.408 -0.898 -3.958 -0.0402
  gamma1,2,3 from curvature = 7.734 2.368 3.238
  kappa full 1.5985, relation 1.5717, gap 0.0268
  field test: 28 remote orbitals, error/(hbar wc) 1.4e-04
  cutoff 35->24: change of kappa 0.0004, of H2 0.00011
  spin-orbit 0.30, 0.20 eV (rough): gammas 8.336 2.568 3.527
    kappa 1.6976, relation 1.7932, q 0.0545
  rough measured gammas 13 4.2 5.7 -> kappa 3.50 +- 0.25; rough measured 3.4
  10 T, Zeeman terms only: heavy-hole splitting 12.16 meV, light-hole mixing 0.045 meV
Si: a = 5.43 angstrom, 229 plane waves
  lowest G2',G12',G15,G25 above top (eV): 3.89 7.96 3.42 27.46
  F,G,H1,H2 = -5.529 -0.883 -4.518 -0.0397
  gamma1,2,3 from curvature = 4.471 0.456 1.521
  kappa full -0.3054, relation -0.3319, gap 0.0264
  field test: 28 remote orbitals, error/(hbar wc) 1.5e-05
  cutoff 35->24: change of kappa -0.0003, of H2 0.00021
  spin-orbit 0.04, 0.04 eV (rough): gammas 4.496 0.451 1.532
    kappa -0.3321, relation -0.3319, q 0.0118
  rough measured gammas 4.3 0.34 1.4 -> kappa -0.47 +- 0.07
  10 T, Zeeman terms only: heavy-hole splitting -1.64 meV, light-hole mixing 0.005 meV
thermal energy at 4 K: 0.345 meV
PASS
```
